\section*{Hermanson rules for normal emission}

\subsection*{1. Statement and conventions}

\textbf{Claim.} An electron leaves a crystal along the surface normal. Then the initial state must transform under the surface point group like the component of the vector potential $\mathbf A$ that excites it.

\begin{center}
\begin{tabular}{llll}
fcc face & component of $\mathbf A$ & initial state & dark for every $\mathbf A$\\ \hline
(001) & $A_z$ & $\Delta_1$ & $\Delta_1',\Delta_2,\Delta_2'$\\
(001) & $\mathbf A_\parallel$ & $\Delta_5$ & \\
(111) & $A_z$ & $\Lambda_1$ & $\Lambda_2$\\
(111) & $\mathbf A_\parallel$ & $\Lambda_3$ & \\
(110) & $A_z$ & $\Sigma_1$ & $\Sigma_2$\\
(110) & $\mathbf A\parallel[001]$ & $\Sigma_3$ & \\
(110) & $\mathbf A\parallel[1\bar10]$ & $\Sigma_4$ &
\end{tabular}
\end{center}

\textbf{Axes.} $z$ is the outward normal, on a symmetry axis through a surface atom. In the plane:
\begin{itemize}
\item (001): $x=[100]$, $y=[010]$, group $C_{4v}$;
\item (111): $x=[11\bar2]$, $y=[1\bar10]$, group $C_{3v}$;
\item (110): $x=[001]$, $y=[1\bar10]$, group $C_{2v}$.
\end{itemize}

\textbf{Labels.} They are fixed by functions that transform in the same way.
\begin{itemize}
\item $\Delta_1,\Lambda_1,\Sigma_1$: invariant, like $z$.
\item $\Delta_5$ and $\Lambda_3$: pairs, like $(x,y)$.
\item $\Delta_2$: like $x^2-y^2$; $\Delta_2'$: like $xy$; $\Delta_1'$: like $xy(x^2-y^2)$.
\item $\Lambda_2$: even under rotations, odd under the three mirrors.
\item $\Sigma_2$: like $xy$; $\Sigma_3$: like $x$; $\Sigma_4$: like $y$.
\end{itemize}
A bulk Bloch wave with $\mathbf k$ along the normal carries the same labels, because every operation of the group leaves that $\mathbf k$ fixed.

\textbf{Common premises.}
\begin{itemize}
\item Independent electrons, with spin-independent $H_0=p^2/2m+V(\mathbf r)$.
\item The crystal is a slab of finite thickness. It is periodic in the plane, and $V=0$ beyond a finite distance from it.
\item $V(R\mathbf r)=V(\mathbf r)$ for each $R$ in the surface point group $G$. Each $R$ leaves $z$ unchanged.
\item $\mathbf A$ is uniform in space, and the response is of first order. With electron charge $-e$ the absorbing part of the perturbation is $W=(e/m)\,\mathbf A\cdot\mathbf p$.
\item The initial state $\psi$ has energy $E_i$ and $\mathbf k_\parallel=0$, and is normalised per surface cell. The final energy is $E=E_i+\hbar\omega>0$, counted from the vacuum level.
\end{itemize}

The condition $\mathbf k_\parallel=0$ costs nothing: $H_0$ and $W$ conserve $\mathbf k_\parallel$ up to a surface reciprocal vector, and normal emission has $\mathbf k_\parallel=0$.

\subsection*{2. First derivation: invariance of the matrix element}

\textbf{Step 1: the final state.} Let $|\mathbf k\rangle$ be the plane wave $e^{ikz}$ with $\hbar^2k^2/2m=E$. The golden rule gives an intensity proportional to $|\langle f|W|\psi\rangle|^2$, where $f$ is the scattering state with incoming scattered waves,
\begin{equation}
|f\rangle=|\mathbf k\rangle+\lim_{\eta\to0^+}(E-i\eta-H_0)^{-1}V|\mathbf k\rangle .
\label{f}
\end{equation}
Define $U(R)\psi(\mathbf r)=\psi(R^{-1}\mathbf r)$. Since $R$ leaves $z$ unchanged, $U|\mathbf k\rangle=|\mathbf k\rangle$. Both $V$ and $H_0$ commute with $U$, and so does the resolvent. Hence
\begin{equation}
U(R)|f\rangle=|f\rangle\quad\text{for each }R\in G .
\label{inv}
\end{equation}
The final state is totally symmetric.

\textbf{Step 2: the operator.} The chain rule gives $\nabla[\psi(R^{-1}\mathbf r)]=R\,(\nabla\psi)(R^{-1}\mathbf r)$. Therefore
\begin{equation}
U(R)\,(\mathbf A\cdot\mathbf p)\,U(R)^{-1}=(R\mathbf A)\cdot\mathbf p .
\label{op}
\end{equation}

\textbf{Step 3: the amplitude.} Write $M(\mathbf A,\psi)=\langle f|\mathbf A\cdot\mathbf p|\psi\rangle$. Insert $U^{-1}U$ and use (\ref{inv}) and (\ref{op}):
\begin{equation}
M(\mathbf A,\psi)=M(R\mathbf A,U(R)\psi).
\label{M}
\end{equation}
Turning field and initial state together changes nothing.

\textbf{Step 4: the average.} Let $\mathbf e_j$ be unit vectors that span one irreducible set of components of $\mathbf A$, and let $\psi_\nu$ be the partners of one initial level:
\begin{equation}
R\,\mathbf e_j=\sum_i\mathbf e_iB_{ij}(R),\qquad
U(R)\psi_\nu=\sum_\mu\psi_\mu D_{\mu\nu}(R).
\end{equation}
The matrices are real and orthogonal. If the two representations are equivalent, choose the partners so that $B=D$. With $M_{j\nu}=M(\mathbf e_j,\psi_\nu)$, averaging (\ref{M}) over $G$ gives
\begin{equation}
M_{j\nu}=\sum_{i\mu}\Big[\frac1{|G|}\sum_{R}B_{ij}(R)D_{\mu\nu}(R)\Big]M_{i\mu}.
\end{equation}
By the orthogonality theorem for irreducible representations the bracket is $\delta_{BD}\,\delta_{i\mu}\delta_{j\nu}/d$, with $d$ the dimension. So
\begin{equation}
M_{j\nu}=\delta_{BD}\,\delta_{j\nu}\,M_0,\qquad M_0=\frac1d\sum_iM_{ii}.
\label{rule}
\end{equation}
The initial state must have the label of the component of $\mathbf A$. Within a pair it must also be the same partner.

\textbf{Step 5: the three faces.} $A_z$ is invariant on each face, which gives $\Delta_1$, $\Lambda_1$ and $\Sigma_1$. Under $C_{4v}$ and $C_{3v}$ the components $(A_x,A_y)$ form one irreducible pair, which gives $\Delta_5$ and $\Lambda_3$. Under $C_{2v}$ they separate: $A_x$, along $[001]$, gives $\Sigma_3$, and $A_y$, along $[1\bar10]$, gives $\Sigma_4$. The remaining labels match no component and are dark. This is the table of Section 1.

\textbf{Consequence.} For a pair, (\ref{rule}) gives $M(\mathbf A,\psi_\nu)=A_\nu M_0$. The intensity summed over both partners is proportional to
\begin{equation}
\sum_\nu|A_\nu|^2|M_0|^2=|\mathbf A_\parallel|^2|M_0|^2 .
\end{equation}
On (001) and (111) it does not change when $\mathbf A_\parallel$ is turned about the normal. On (110) two independent amplitudes appear, one for $\Sigma_3$ and one for $\Sigma_4$.

\subsection*{3. Second derivation: the driven wave, beam by beam}

This route uses neither a final state nor the orthogonality theorem. It follows the wave that the light drives out of $\psi$.

\textbf{Step 1: driven equation.} The first-order wave $\chi$ obeys
\begin{equation}
(E+i\eta-H_0)\chi=W\psi,\qquad\eta\to0^+,
\label{drive}
\end{equation}
where $+i\eta$ selects outgoing waves. Expand in surface reciprocal vectors, with $\boldsymbol\rho=(x,y)$:
\begin{equation}
\chi=\sum_{\mathbf g}\chi_{\mathbf g}(z)e^{i\mathbf g\cdot\boldsymbol\rho},
\end{equation}
and likewise $\psi$ and $V$. Then
\begin{equation}
\Big[E+i\eta-\frac{\hbar^2g^2}{2m}+\frac{\hbar^2}{2m}\frac{d^2}{dz^2}\Big]\chi_{\mathbf g}
-\sum_{\mathbf g'}V_{\mathbf g-\mathbf g'}\chi_{\mathbf g'}=S_{\mathbf g},
\label{beam}
\end{equation}
\begin{equation}
S_{\mathbf g}=\frac{e\hbar}{m}\Big[\mathbf A_\parallel\cdot\mathbf g\,\psi_{\mathbf g}-iA_z\frac{d\psi_{\mathbf g}}{dz}\Big].
\label{source}
\end{equation}
For $\eta\to0^+$ the beam $\mathbf g=0$ far above the slab, where $\psi$ has decayed, is $\chi_0=Ce^{ikz}$. Its current density is $\hbar k|C|^2/m$. This is the normal emission.

\textbf{Step 2: averaging the beams.} Put
\begin{equation}
\bar\chi_{\mathbf g}=\frac1{|G|}\sum_R\chi_{R\mathbf g},\qquad
\bar S_{\mathbf g}=\frac1{|G|}\sum_RS_{R\mathbf g}.
\end{equation}
The symmetry of the potential reads $V_{R\mathbf g}=V_{\mathbf g}$. In (\ref{beam}) taken at $R\mathbf g$, rename $\mathbf g'\to R\mathbf g'$. The coupling becomes $V_{R(\mathbf g-\mathbf g')}\chi_{R\mathbf g'}=V_{\mathbf g-\mathbf g'}\chi_{R\mathbf g'}$, and $g^2$ is unchanged. Averaging over $R$ shows that $\bar\chi$ obeys (\ref{beam}) with source $\bar S$. Moreover
\begin{equation}
\bar\chi_0=\chi_0 ,
\end{equation}
because $R$ maps $\mathbf g=0$ to itself. The detector on the normal sees the averaged problem.

For $\eta>0$ the self-adjoint $H_0$ gives (\ref{drive}) a unique normalisable solution. If $\bar S=0$, then $\bar\chi=0$ and $\chi_0=0$. This holds for each $\eta>0$, hence also in the limit.

\textbf{Step 3: two moments of the initial state.} From (\ref{source}),
\begin{equation}
\bar S_{\mathbf g}=\frac{e\hbar}{m}\Big[\mathbf A_\parallel\cdot\mathbf v_{\mathbf g}-iA_z\frac{ds_{\mathbf g}}{dz}\Big],
\label{moments}
\end{equation}
\begin{equation}
s_{\mathbf g}=\frac1{|G|}\sum_R\psi_{R\mathbf g},\qquad
\mathbf v_{\mathbf g}=\frac1{|G|}\sum_RR\mathbf g\,\psi_{R\mathbf g}.
\end{equation}
$A_z$ acts through the scalar moment $s$, and $\mathbf A_\parallel$ through the vector moment $\mathbf v$.

\textbf{Step 4: single levels.} Here $U(R)\psi=c(R)\psi$ with $c(R)=\pm1$, so $\psi_{R\mathbf g}=c(R)\psi_{\mathbf g}$ and
\begin{equation}
s_{\mathbf g}=\psi_{\mathbf g}\frac1{|G|}\sum_Rc(R),\qquad
\mathbf v_{\mathbf g}=\psi_{\mathbf g}P\mathbf g,\qquad P=\frac1{|G|}\sum_Rc(R)R .
\end{equation}
Multiplying all $R$ by a fixed $R'$ permutes the group. Hence $\sum_Rc(R)=c(R')\sum_Rc(R)$, and $s=0$ unless each $c(R)=1$. So $A_z$ requires the invariant label.

In the same way $R'P=c(R')P$. Each nonzero column of $P$ is thus a vector in the plane that $R'$ multiplies by $\pm1$.
\begin{itemize}
\item (001) and (111): a quarter turn or a third of a turn has no such vector. So $P=0$, and no single level responds to $\mathbf A_\parallel$.
\item (110): the half turn reverses each vector in the plane, so $c=-1$ for it. This leaves $\Sigma_3$ and $\Sigma_4$. For $\Sigma_3$ the mirror $x\to-x$ has $c=-1$, so $\mathbf v$ lies along $x=[001]$. For $\Sigma_4$ it has $c=+1$, so $\mathbf v$ lies along $y=[1\bar10]$.
\end{itemize}

\textbf{Step 5: pairs.} Let $(\psi_x,\psi_y)$ transform like $(x,y)$.
\begin{itemize}
\item $\Delta_5$: the half turn gives $\psi_{-\mathbf g}=-\psi_{\mathbf g}$, so the terms of $s$ cancel in twos.
\item $\Lambda_3$: the three rotations of a vector in the plane add to zero, so the terms of $s$ cancel in threes.
\item Both: the mirror $\mu:y\to-y$ leaves $\psi_x$ unchanged. Replacing $R$ by $\mu R$ in the sum gives $\mathbf v=\mu\mathbf v$, so $\mathbf v$ lies along $x$. For $\psi_y$ it gives $\mathbf v=-\mu\mathbf v$, so $\mathbf v$ lies along $y$.
\end{itemize}
$A_z$ therefore excites no pair, while $A_x$ excites $\psi_x$ and $A_y$ excites $\psi_y$. Steps 4 and 5 together reproduce the table.

\textbf{Consequence.} For $A_z=0$ the source (\ref{source}) vanishes at $\mathbf g=0$. Emission by $\mathbf A_\parallel$ reaches the normal beam through $V_{-\mathbf g}$ with $\mathbf g\neq0$. If the potential had no variation in the plane, the $\Delta_5$ signal along the normal would be zero.

\subsection*{4. Cu(001): the d bands}

\textbf{Labels of the orbitals.} Their angular polynomials give the assignment directly.

\begin{center}
\begin{tabular}{lll}
d orbital & label & excited by\\ \hline
$3z^2-r^2$ & $\Delta_1$ & $A_z$\\
$xz,\ yz$ & $\Delta_5$ & $A_x,\ A_y$\\
$x^2-y^2$ & $\Delta_2$ & none\\
$xy$ & $\Delta_2'$ & none
\end{tabular}
\end{center}

With $\mathbf A$ in the surface plane, $\Delta_5$ alone is allowed. With $\mathbf A$ along the normal, $\Delta_1$ alone is allowed.

\textbf{Energies.} Take a photon energy of 21 eV and an initial state 2.5 eV below the Fermi level. With the compiled work function of the (100) face, 4.73 eV (Patra 2017), the kinetic energy is
\begin{equation}
E=\hbar\omega-E_B-\phi ,
\end{equation}
which is 13.8 eV, and $k$ is 1.90 \AA$^{-1}$. The surface reciprocal vectors are $\mathbf g=(2\pi/a)(h,l)$ with $h+l$ even. The shortest nonzero ones are $(2\pi/a)(\pm1,\pm1)$. For an assumed lattice constant $a$ of 3.6 \AA\ they need $\hbar^2g^2/2m$, or 23.2 eV, to travel in vacuum. This exceeds $E$. In this model the beams with $\mathbf g\ne0$ decay outside, and the normal beam carries the whole outgoing current at $\mathbf k_\parallel=0$.

\textbf{Five-beam model.} Measure wave vectors in $2\pi/a$ and energies in $\hbar^2(2\pi/a)^2/2m$. Keep $\mathbf g=0$ and the four vectors $(\pm1,\pm1)$. Let $V$ be independent of $z$ with zero mean, and let all waves vary as $e^{i\kappa z}$. The couplings are $v_1$ between $\mathbf g=0$ and the four, $v_2$ between neighbours among the four, and $v_3$ between opposite ones. Equation (\ref{beam}) becomes five linear equations with diagonal elements $D_0=\varepsilon-\kappa^2$ and $D_1=D_0-2$. Let $T$ be the sum of the four sources. Adding the four equations leaves two unknowns, and
\begin{equation}
\chi_0=\frac{S_0\,(D_1-2v_2-v_3)+v_1T}{D_0(D_1-2v_2-v_3)-4v_1^2}.
\label{five}
\end{equation}

Assume $\varepsilon=$ 1.9, $\kappa=$ 0.7, $v_1=$ 0.2, $v_2=$ 0.1, $v_3=$ 0.05. For the initial state assume $\psi_{\mathbf g}$ equal to the d polynomial at $(g_x,g_y,\kappa)$. Drop the factor $e\hbar/m$ and take unit $\mathbf A$, so the source is $\mathbf A\cdot(g_x,g_y,\kappa)\,\psi_{\mathbf g}$.
\begin{itemize}
\item $3z^2-r^2$ with $A_z$: $S_0=2\kappa^3$, $T=8\kappa(\kappa^2-1)$, and $\chi_0$ is 0.853.
\item $xz$ with $A_x$: $S_0=0$, $T=4\kappa$, and $\chi_0$ is −0.417.
\item $xz$ with $A_y$ or $A_z$, and $xy$ with any component: $S_0=T=0$, so $\chi_0=0$.
\item $x^2-y^2$: the polynomial is zero on all five beams, so this small set gives zero without any cancellation.
\end{itemize}

\textbf{Allowed does not mean bright.} Consider the part of the amplitude from a sphere about one surface atom. By (\ref{inv}) the final state there contains angular functions invariant under $C_{4v}$. For $l\le3$ these are the $Y_{l0}$. The gradient takes a d orbital to $l=1$ and $l=3$. Let $a_1$ and $a_3$ be the two radial amplitudes, with the same radial function for all d orbitals. By the Wigner--Eckart theorem the angular factors are, up to constants absorbed in $a_1$ and $a_3$, the integrals of $Y_{l0}$, a component of $\mathbf r/r$ and the normalised d harmonic:
\begin{equation}
m_{z}=\frac{2}{\sqrt{15}}\,a_1+\frac{3}{\sqrt{35}}\,a_3,\qquad
m_{x}=\frac{1}{\sqrt5}\,a_1-\sqrt{\frac{3}{35}}\,a_3 .
\label{site}
\end{equation}
Here $m_z$ belongs to $3z^2-r^2$ with $A_z$, and $m_x$ to $xz$ with $A_x$. The first vanishes at $a_1/a_3=-\tfrac32\sqrt{3/7}$, the second at $a_1/a_3=\sqrt{3/7}$. An allowed one-site amplitude can thus be zero, but the two cannot vanish together unless $a_1=a_3=0$. The symmetry rule is a necessary condition for emission.

\subsection*{5. What each route assumes}

\textbf{Both routes} use the premises of Section 1. The decisive ones are an invariant potential, a uniform $\mathbf A$, spin-independent $H_0$, and emission along the normal. If the emitted wave has $\mathbf k_\parallel\ne0$ in a mirror plane, that mirror still leaves the plane wave unchanged, but rotations about the normal do not. Step 1 of the first route then gives a final state even under that mirror, and the parity rule for that mirror remains.

\textbf{The first route} assumes in addition:
\begin{itemize}
\item the golden rule, with the scattering state (\ref{f}) as final state and an existing limit $\eta\to0^+$;
\item initial levels sorted into irreducible sets, with real matrices;
\item the orthogonality theorem.
\end{itemize}
Its symmetry steps use point operations and no Fourier expansion in the plane. It yields the selection rule and the equality of the partner amplitudes in one formula, (\ref{rule}).

\textbf{The second route} assumes in addition:
\begin{itemize}
\item a unique normalisable response for $\eta>0$, and a limit $\eta\to0^+$ that gives the outgoing wave;
\item the behaviour of $\psi$ under the few operations named in Steps 4 and 5.
\end{itemize}
It needs no symmetry of a final state. It yields the moments $s$ and $\mathbf v$ that drive the normal beam, and shows that $\mathbf A_\parallel$ acts through the variation of the potential in the plane.